\section*{Recollision energy and highest terahertz sideband order in GaAs wells}

\section{Result}

A near-infrared laser tuned to the band gap creates an electron--hole pair in a quantum well. A terahertz field $F\cos\omega t$, polarized in the well plane, pulls the two apart and drives them back together, and their recombination emits a sideband of the laser. With $\mu$ the reduced mass of the pair and
\begin{equation}
U_p=\frac{e^2F^2}{4\mu\omega^2}
\label{up}
\end{equation}
its ponderomotive energy, the largest kinetic energy at recollision is
\begin{equation}
K_{\max}=4U_p\sin^2x=3.17\,U_p,\qquad \cot x=\frac1x-1,\quad 0<x<\pi .
\label{result}
\end{equation}
The highest sideband order allowed by this classical argument is the largest even integer not above
\begin{equation}
\frac{K_{\max}}{\hbar\omega}=3.17\,\frac{e^2F^2}{4\mu\hbar\omega^3}.
\label{order}
\end{equation}
For rough GaAs masses, a peak field of 10 kV/cm inside the well and a frequency of 0.6 THz, this gives order 96 with parabolic bands. A simple model of band nonparabolicity lowers it to 84. Both are worked examples, not predictions for a real well, where the hole subband flattens at large momentum and lowers the edge further.

The result assumes parabolic bands, a pair created at one point and at relative rest, and no Coulomb attraction after creation. It locates the edge of the spectrum and does not say whether a detector can see the sidebands there.

\section{Back-of-envelope argument}

The three steps are creation at phase $\theta_0=\omega t_0$, acceleration, and recombination at a later phase $\theta$. The laser supplies just the gap energy, and recombination releases the gap energy plus the kinetic energy $K$. The emitted photon therefore lies $K$ above the laser, and for sideband order $N$
\begin{equation}
N\hbar\omega=K .
\label{energy}
\end{equation}

The forces on electron and hole are $-eF\cos\omega t$ and $+eF\cos\omega t$. Dividing each by its mass and subtracting gives, for the separation $r=x_h-x_e$,
\begin{equation}
\ddot r=eF\cos\omega t\left(\frac1{m_h}+\frac1{m_e}\right)=\frac{eF}{\mu}\cos\omega t .
\end{equation}
Integrating from rest at $\theta_0$,
\begin{equation}
\dot r=\frac{eF}{\mu\omega}(\sin\theta-\sin\theta_0).
\label{velocity}
\end{equation}
The forces are opposite, so the total momentum stays zero (the photon momentum is neglected) and the kinetic energy is all relative: $K=\tfrac12\mu\dot r^2$. Since $\tfrac12\mu(eF/\mu\omega)^2=e^2F^2/(2\mu\omega^2)=2U_p$,
\begin{equation}
K=2U_p(\sin\theta-\sin\theta_0)^2 .
\label{kinetic}
\end{equation}
For pure oscillation, $\sin\theta_0=0$, the cycle average is $U_p$, which is the meaning of \eqref{up}.

Without further conditions $K$ could reach $8U_p$, but the pair must also meet. A second integration, with $\tau=\theta-\theta_0$, gives
\begin{equation}
r=\frac{eF}{\mu\omega^2}\left[\cos\theta_0-\cos\theta-\tau\sin\theta_0\right],
\label{separation}
\end{equation}
and recollision requires $r=0$. A pair created at the field maximum, $\theta_0=0$, comes back at $\theta=2\pi$ with no velocity. A slightly later creation adds a drift that brings it back sooner. As a trial, let it return at $\theta=3\pi/2$, where the oscillating part of the velocity is most negative. Then $\cos\theta=0$, and $r=0$ reads $\cos\theta_0=(3\pi/2-\theta_0)\sin\theta_0$. For small $\theta_0$ this gives $\theta_0\approx2/(3\pi)\approx0.21$, so
\begin{equation}
K\approx2U_p(1+0.21)^2\approx2.9\,U_p .
\end{equation}
The trial shows that the factor is near 3. It does not show that no other path does better.

\section{Controlled derivation of the maximum}

\subsection{Energy gain on any closed path}

It helps to admit pairs with an initial velocity along the field. Their velocity is $(eF/\mu\omega)(\sin\theta'-s)$ with some constant $s$. The path closes if this velocity integrates to zero between $\theta_0$ and $\theta$, which fixes
\begin{equation}
s=\frac{\cos\theta_0-\cos\theta}{\tau}.
\label{drift}
\end{equation}
Let $x=\tau/2$ and let $\varphi=\theta-x$ be the middle phase, so that $\theta=\varphi+x$ and $\theta_0=\varphi-x$. The addition theorems give
\begin{align}
\sin\theta-\sin\theta_0&=2\cos\varphi\sin x, &
\sin\theta+\sin\theta_0&=2\sin\varphi\cos x,\\
\cos\theta_0-\cos\theta&=2\sin\varphi\sin x, &
s&=\sin\varphi\,\frac{\sin x}{x}.
\end{align}
The energy gained between start and end is a difference of squares:
\begin{align}
\frac{K_{\rm end}-K_{\rm start}}{2U_p}
&=(\sin\theta-s)^2-(\sin\theta_0-s)^2\nonumber\\
&=(\sin\theta-\sin\theta_0)(\sin\theta+\sin\theta_0-2s)\nonumber\\
&=4\sin\varphi\cos\varphi\,\sin x\left(\cos x-\frac{\sin x}{x}\right)
=C\sin2\varphi ,
\label{gain}
\end{align}
where $4\sin\varphi\cos\varphi=2\sin2\varphi$ was used and
\begin{equation}
C(\tau)=2\sin x\left(\cos x-\frac{\sin x}{x}\right)=\sin\tau-\frac{4\sin^2(\tau/2)}{\tau}.
\label{cdef}
\end{equation}
For a pair that starts at rest the gain is its whole return energy, hence
\begin{equation}
K\le2U_p|C(\tau)| .
\label{bound}
\end{equation}

\subsection{The largest gain, and why it is reached}

Differentiate $C=\sin2x-2\sin^2x/x$ with respect to $\tau=2x$:
\begin{align}
\frac{dC}{d\tau}&=\cos2x-\frac{2\sin x\cos x}{x}+\frac{\sin^2x}{x^2}\nonumber\\
&=\left(\cos x-\frac{\sin x}{x}\right)^2-\sin^2x ,
\label{cprime}
\end{align}
the second line following from $\cos2x=\cos^2x-\sin^2x$. At a stationary point
\begin{equation}
\cos x-\frac{\sin x}{x}=\mp\sin x .
\label{stationary}
\end{equation}
Here $\sin x$ cannot vanish, since then $\cos x$ would have to vanish too. Dividing by it gives $\cot x=1/x\mp1$. Inserting \eqref{stationary} into \eqref{cdef} gives $C=\mp2\sin^2x$, so the bound \eqref{bound} becomes $4U_p\sin^2x$.

The bound is useful only if a pair starting at rest attains it. The gain is largest when $\sin2\varphi$ has the sign of $C$ and magnitude one: $\varphi=3\pi/4$ for the upper sign and $\varphi=\pi/4$ for the lower. The starting velocity, in units of $eF/\mu\omega$, is then
\begin{align}
\sin\theta_0-s&=\sin\varphi\left(\cos x-\frac{\sin x}{x}\right)-\cos\varphi\sin x\nonumber\\
&=-\sin x\,(\cos\varphi\pm\sin\varphi)=0
\end{align}
in both cases. The best closed path is thus one that starts at rest.

It remains to choose among the roots. The function $h(x)=\cot x-1/x$ has slope $-1/\sin^2x+1/x^2<0$, because $|\sin x|<x$. On $(0,\pi)$ it falls from $0$ to $-\infty$, so it takes the value $-1$ once and $+1$ never. On each later interval between multiples of $\pi$ it falls from $+\infty$ to $-\infty$ and takes each value once. With $\sin^2x=1/(1+\cot^2x)$,
\begin{equation}
\frac{K}{U_p}=\frac{4}{1+(1/x\mp1)^2}.
\label{branches}
\end{equation}
On the lower-sign branch this is below 2. On the upper-sign branch all roots lie above $x=1$, since $h(1)=\cot1-1>-1$; there $(1-1/x)^2$ grows with $x$, so the first root gives the largest energy. The ends of the range do not compete: $C\to0$ as $\tau\to0$, and for large $\tau$ the bound $2|C|$ exceeds 2 by at most $8/\tau$. This proves \eqref{result}.

Numerically $x=2.043$ and $K_{\max}/U_p=3.173$. The pair is created at $18.0^\circ$ and meets at $252.0^\circ$, after 0.650 of a cycle. The next two roots give $1.54\,U_p$ and $2.40\,U_p$, the best energies of the second and third returns. A scan of trajectories integrated in time, which makes no use of \eqref{gain}, reproduces all three values within the tested tolerance of $0.002\,U_p$.

\subsection{A laser tuned above the gap}

Equation \eqref{gain} also settles a second case. If the laser lies above the gap, pairs can start with energy $K_{\rm start}$ along the field, and the sideband offset from the laser is
\begin{equation}
N\hbar\omega=K_{\rm end}-K_{\rm start}=2U_pC\sin2\varphi\le3.17\,U_p .
\end{equation}
The excess energy does not raise the highest order. Equality requires the path found above, which starts at rest, so a fixed nonzero starting energy gives a lower maximum. A laser below the gap, for instance on an exciton line, is different: the pair has no real starting velocity, and the detuning correction is not treated here.

\section{The same edge in quantum mechanics}

A classical path gives an edge but no amplitudes. For the amplitudes, take a constant interband dipole and measure energies in $\hbar\omega$, with $u=U_p/\hbar\omega$. Let the momentum along the field be $(eF/\omega)(\sin\theta+\kappa)$ and across it $(eF/\omega)\kappa_y$. The pair energy above the gap is then $2u[(\sin\theta+\kappa)^2+\kappa_y^2]$. In the frame rotating with the laser, the polarization of each momentum obeys
\begin{equation}
i\frac{dp}{d\theta}=\left\{2u[(\sin\theta+\kappa)^2+\kappa_y^2]-i\gamma\right\}p-1,
\label{eom}
\end{equation}
where $\gamma=1/(\omega T_2)$, $T_2$ is the decay time of the amplitude, and the source strength is set to one. Its steady solution sums over all earlier creation phases $\theta-\tau$:
\begin{equation}
p=i\int_0^\infty d\tau\,e^{-\gamma\tau}\exp\left\{-2iu\int_{\theta-\tau}^{\theta}[(\sin\theta'+\kappa)^2+\kappa_y^2]\,d\theta'\right\}.
\end{equation}

Now integrate over momentum. The average of $\sin\theta'$ over the path is the $s$ of \eqref{drift}, so
\begin{equation}
\int_{\theta-\tau}^{\theta}(\sin\theta'+\kappa)^2d\theta'=\tau(\kappa+s)^2+\int_{\theta-\tau}^{\theta}(\sin\theta'-s)^2d\theta' .
\end{equation}
The integrals over $\kappa$ and $\kappa_y$ are Gaussian, each equal to $\sqrt{\pi/(2iu\tau)}$. Together with the prefactor $i$ they leave
\begin{equation}
P(\theta)=\frac{\pi}{2u}\int_0^\infty\frac{d\tau}{\tau}\,e^{-iS-\gamma\tau},\qquad
S=2u\int_{\theta-\tau}^{\theta}(\sin\theta'-s)^2d\theta' .
\label{ptheta}
\end{equation}
The factor $1/\tau$ is the spreading of the pair in two dimensions. Using $\sin2\theta-\sin2\theta_0=2\cos2\varphi\sin\tau$ and $\tau s^2=2(1-\cos2\varphi)\sin^2x/\tau$,
\begin{align}
S&=2u\left[\frac\tau2-\frac{\sin2\theta-\sin2\theta_0}{4}-\tau s^2\right]\nonumber\\
&=a(\tau)-uC(\tau)\cos(2\theta-\tau),\qquad
a=u\left[\tau-\frac{4\sin^2(\tau/2)}{\tau}\right].
\end{align}
The function $C$ has returned. Expand
\begin{equation}
e^{iuC\cos(2\theta-\tau)}=\sum_m i^mJ_m(uC)\,e^{im(2\theta-\tau)} .
\end{equation}
Only even harmonics of the terahertz field occur, as inversion symmetry along the field requires. A sideband raised by $N=2n$ varies as $e^{-2in\theta}$, so $m=-n$. With $J_{-n}=(-1)^nJ_n$ and $i^{-n}(-1)^n=i^n$,
\begin{equation}
P_{2n}=\frac{\pi\,i^n}{2u}\int_0^\infty\frac{d\tau}{\tau}\,e^{-ia(\tau)+in\tau-\gamma\tau}J_n(uC).
\label{amplitude}
\end{equation}
For $n\ge1$ the integrand vanishes at $\tau\to0$, where $C\approx-\tau^3/12$.

The edge follows from the Bessel function. With $z=e^q$, Bessel's equation reads $d^2J_n/dq^2=(n^2-z^2)J_n$. For $z<n$ the solution is not oscillatory but grows from zero, so for large $n$ it is small until $z$ comes close to $n$. The sidebands therefore begin to fall off steeply near the order at which $n$ exceeds $u|C|$ for every $\tau$, that is, near $N=2u|C|_{\max}=3.17u$. This edge is soft: the first orders beyond it are reduced, not absent. At the edge the phase in \eqref{amplitude} is also stationary: $C'=0$ makes the derivative of $4\sin^2(\tau/2)/\tau$ equal to $\cos\tau$, so $a'=u(1-\cos\tau)=2u\sin^2x=u|C|=n$. The contribution from the classical travel time is not averaged away.

As a test, \eqref{amplitude} was compared with a sum over momenta in which \eqref{eom} is solved by Fourier series, without a travel-time integral. The test used $u=10$, $\gamma=0.2$ and orders 10, 20, 30 and 36; the largest difference, relative to the momentum sum, was $1.5\times10^{-6}$.

\section{Numbers for GaAs wells}

Take $m_e=0.07\,m_0$ and an in-plane hole mass of $0.10\,m_0$, both rough. The hole value is close to the in-plane heavy-hole mass without band mixing; in an unstrained GaAs well mixing makes it heavier, roughly $0.15$ to $0.2\,m_0$, already at the top of the subband. Using $0.10\,m_0$ at all momenta is an assumption of this example. The reduced mass is $0.07\times0.10/0.17=0.0412$ in units of $m_0$. With $F=10$ kV/cm and $\omega=2\pi\times0.60$ THz,
\begin{equation}
U_p=\frac{e^2(10^6\,{\rm V/m})^2}{4(0.0412\,m_0)(2\pi\times0.60\times10^{12}\,{\rm s^{-1}})^2}=75.1\ {\rm meV}.
\end{equation}
The terahertz photon has 2.481 meV, so $u=75.14/2.481=30.3$ and
\begin{equation}
K_{\max}=3.173\times75.14\ {\rm meV}=238\ {\rm meV},\qquad \frac{K_{\max}}{\hbar\omega}=96.1 .
\end{equation}
The highest even order is 96. Its last digit carries no weight: the order scales as $1/\mu$, and a reduced mass one per cent larger would already give 94. The scaling $F^2/\omega^3$, which holds as long as the bands are parabolic, is more useful. At 5 kV/cm the ratio is a quarter as large, 24.0.

In the quantum spectrum, computed with $T_2=1$ ps, the intensity at order 96 is 0.81 of the average over even orders 78 to 94. At order 120 it is $1\times10^{-9}$ of that average. Below the edge the spectrum is not flat: it declines slowly from low orders and oscillates from order to order. The steep drop sets in just beyond order 96, consistent with the classical edge; the sidebands just beyond the edge are not zero.

\subsection{Nonparabolic bands}

The return energy is shared in inverse proportion to the masses: 140 meV for the electron and 98 meV for the hole. At such energies parabolic bands are doubtful, most of all for the hole. The pair returns with a wave number near 0.5 nm$^{-1}$, where mixing of heavy and light holes makes the subband much flatter than a mass of $0.10\,m_0$ implies, so a hole on the top subband would carry far less than 98 meV. The following one-parameter model for the pair energy $E$ shows the direction of the shift, not its size in a real well:
\begin{equation}
E(1+\alpha E)=\frac{\hbar^2k^2}{2\mu},\qquad
\dot r=\frac{dE}{d(\hbar k)}=\frac{\hbar k/\mu}{1+2\alpha E},
\end{equation}
where the velocity follows by differentiating the first relation. The momentum still follows the field, but the velocity no longer grows in proportion to it, so both the energy and the return condition change. With the illustrative value $\alpha=1$ eV$^{-1}$, integrated trajectories give, for the best first return, $K_{\max}=209$ meV and $K_{\max}/\hbar\omega=84.4$, hence order 84. This is 12\% below the parabolic ratio. At 5 kV/cm the ratio falls by 4\%, from 24.0 to 23.1, and the even order from 24 to 22.

The two changes act in opposite directions. If the return momentum stayed at its parabolic value, $E(1+\alpha E)=0.238$ eV would give $E=0.199$ eV. The computed maximum is 10 meV higher, so the best path in the bent bands returns with a larger momentum.

\subsection{Dephasing and travel time}

The pair at the edge travels for 0.650 of a period, here 1.08 ps, and reaches a separation of 339 nm. Evaluating the damping in \eqref{amplitude} at this travel time multiplies the intensity by
\begin{equation}
e^{-2t/T_2}=e^{-2\times1.084/1.0}=0.114
\end{equation}
for $T_2=1$ ps, a chosen value. The full integral gives 0.117 at order 96, so the classical travel time describes the loss well. With $T_2=0.5$ ps the factor would be squared, to about 0.013.

This limits what can be gained by lowering the frequency. The edge moves out as $\omega^{-3}$, but the travel time grows as $1/\omega$ and the damping exponent with it. In parabolic bands, raising the field moves the edge out at fixed travel time. In bent bands the edge grows more slowly than $F^2$, and at 20 kV/cm the parabolic estimate would give the electron 560 meV, above the L valley of GaAs at roughly 0.3 eV, where the model no longer applies. In practice $T_2$ need not stay constant, since the electron's 140 meV is well above the optical phonon energy of GaAs, roughly 36 meV, and phonon emission is then energetically allowed. With $T_2=0.2$ ps the factor would be about $2\times10^{-5}$.

\section{Comparison of the two arguments}

The quick estimate, $2U_p(1.21)^2=2.93\,U_p$, is about 8\% below the true maximum and would have put the highest order near 88. A small part of this comes from the small-angle step: solved exactly, the trial condition gives $\sin\theta_0=0.217$ and $2.96\,U_p$, about 7\% below the maximum. The difference can be read from \eqref{kinetic}. The trial returns at $270^\circ$ with $\sin\theta=-1$ and $\sin\theta_0\approx0.21$. The best path returns at $252^\circ$ with $\sin\theta=-0.95$ and $\sin\theta_0=0.31$. It gives up 0.05 of the oscillating velocity and gains 0.10 in drift, because an earlier return needs a faster drift.

At 10 kV/cm the 8\% error of the quick argument is smaller than the 12\% shift from the assumed nonparabolicity; at 5 kV/cm, where that shift is 4\%, it is larger. What the derivation adds is the proof that, in parabolic bands, no later return and no initial velocity along the field gives a larger energy gain, and the link to the quantum spectrum. For the chosen masses the estimate at 10 kV/cm and 0.6 THz is order 96 with parabolic bands and 84 with $\alpha=1$ eV$^{-1}$; both depend on rough inputs, the first scaling as $1/\mu$. The mixing of hole bands is left out; for a hole that stays on the top subband of an unstrained GaAs well it would by itself bring the edge below both values. The field can also drive the hole into other subbands, more so in wide wells, and such paths are not treated. Coulomb attraction and a momentum-dependent dipole are also left out, and their effect has not been assessed. The attraction is not negligible near creation: binding energy over exciton radius corresponds to a few kV/cm in bulk and to more than 10 kV/cm in the two-dimensional limit, comparable to the fields used here. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
CUTOFF OF THE RETURN ENERGY
root x of cot x = 1/x - 1: 2.04279 rad
travel phase tau = 2x: 4.0856 rad = 0.6502 cycle
creation phase: 17.96 deg
return phase: 252.04 deg
K_max/U_p, formula: 3.17314
K_max/U_p, simulated trajectories: 3.1731
roots x for returns 2 and 3: 3.8115, 5.3960 rad
best K/U_p, returns 2 and 3, formula: 1.5423, 2.4043
best K/U_p, returns 2 and 3, simulated: 1.5420, 2.4043
EXAMPLE INPUTS
electron mass (rough): 0.07 m0
in-plane hole mass (rough): 0.10 m0
peak field in the well: 10.0 kV/cm
frequency: 0.60 THz
amplitude decay time T2 (chosen): 1.0 ps
nonparabolicity alpha (chosen): 1.0 1/eV
EXAMPLE RESULTS, PARABOLIC BANDS
reduced mass: 0.04118 m0
photon energy of the driving field: 2.4814 meV
ponderomotive energy U_p: 75.14 meV
U_p/(hbar omega): 30.280
largest return energy: 238.4 meV
K_max/(hbar omega): 96.08
highest even sideband order: 96
travel time at cutoff: 1.084 ps
largest separation on the way: 339 nm
electron share of return energy: 140.2 meV
hole share of return energy: 98.2 meV
QUANTUM CHECK
time integral vs Floquet sum, worst relative difference: 1.5e-06
odd/even amplitude ratio near order 20: 6.7e-15
plateau average taken over even orders 78 to 94
intensity at order 96 / plateau average: 0.806
intensity at order 120 / plateau average: 1.06e-09
intensity left after dephasing, exp(-2t/T2): 0.1145
same at order 96, quantum integral: 0.1173
PARABOLIC AND NONPARABOLIC ESTIMATES
field 5.0 kV/cm: U_p = 18.78 meV
  parabolic: K_max/(hbar omega) = 24.02, order 24
  nonparabolic: K_max/U_p = 3.057, K_max = 57.4 meV
  nonparabolic: K_max/(hbar omega) = 23.14, order 22
field 10.0 kV/cm: U_p = 75.14 meV
  parabolic: K_max/(hbar omega) = 96.08, order 96
  nonparabolic: K_max/U_p = 2.786, K_max = 209.3 meV
  nonparabolic: K_max/(hbar omega) = 84.37, order 84
\end{verbatim}
